# The polarization quantum of a cubic perovskite and safe branch tracking

## Question

A bulk polarization calculation for a crystal gives its answer only up to a "quantum". How large is this quantum for a cubic perovskite with a 4 Å cell, and how does it compare with the polarization of BaTiO$_3$, roughly 0.26 C/m² by measurement? If the polarization is computed at a series of points along a path of distortions, how close must the points be for the change to be followed without a jump to another branch?

## Answer

### Where the quantum comes from

Take an insulating crystal with a simple cubic cell of edge $a$ and no macroscopic electric field. Its charges can be treated as points: the nuclei or ion cores, and the electrons placed at the centres of their Wannier functions. With charges $q_i e$ at heights $z_i$ in a neutral cell, the polarization along $z$ is the dipole per volume,

$$P=\frac{e}{a^3}\sum_i q_i z_i .$$

The crystal repeats, so nothing says which periodic image of each charge belongs to "the" cell. Replacing $z_i$ by $z_i+n_i a$, with integers $n_i$, describes the same bulk crystal but gives

$$P'-P=\frac{e}{a^3}\sum_i q_i n_i a=\frac{e}{a^2}\sum_i q_i n_i .$$

The $q_i$ are integers, so the sum is an integer. Bulk polarization is therefore a set of values, called branches, whose spacing is a multiple of

$$P_q=\frac{e}{a^2}.$$

One quantum corresponds to carrying one elementary charge per cell through one lattice spacing. This moves a charge $e$ through each area $a^2$ normal to $z$.

For $a=4$ Å, $a^2=16\times10^{-20}$ m², and

$$P_q=\frac{1.602\times10^{-19}\ \mathrm{C}}{1.6\times10^{-19}\ \mathrm{m^2}}=1.00\ \mathrm{C/m^2}.$$

The quantum falls as $1/a^2$. If the cell is stretched to a height $c$ along $z$, the charge moves by $c$ and the volume is $a^2c$, so the quantum along $z$ is still $ec/(a^2c)=e/a^2$. The cross-section of the cell sets it.

### When the spacing is twice as large

If every $q_i$ is even, $\sum_i q_in_i$ is even and the branches are at least $2e/a^2=2.00$ C/m² apart. This is the case for BaTiO$_3$ without magnetic order if the electrons are counted as pairs: the nuclear charges 56, 22 and 8 are even, and the two spins share a common centre. A calculation gives this larger spacing only when it treats the pair as one charge $-2e$, for example by finding the phase for one spin and doubling it. If the two spins are treated independently, or one phase is taken over all spinor bands together, a single electron can be moved by $a$ and the result is known only modulo $e/a^2$. The usual ionic charges $+2$, $+4$ and $-2$ are even too.

The numerical check moves the cell boundary through a slightly distorted perovskite made of point charges. Each time the boundary passes a plane of ions, the dipole per volume changes by the charge of that plane in units of $e/a^2$. With charges $+2,+4,-2$ the values found differ from the value at the first boundary position by $-4$, $-2$ or $0$ units. With $+1,+5,-2$ these differences include $+1$ and $-1$, so the smaller spacing is then really present.

For following a path, $e/a^2$ is the cautious choice in both cases. Values known modulo $2e/a^2$ are also known modulo $e/a^2$, and a step small enough for the smaller spacing is small enough for the larger one. Below, $P_q$ means $e/a^2$.

### Comparison with BaTiO$_3$

The value 0.26 C/m² is a change: the polarization of the polar state minus that of the centrosymmetric state, followed continuously. Relative to the quantum it is

$$\frac{0.26}{1.0014}=0.26 .$$

The equality of the two figures comes from the choice of cell, which makes the quantum nearly one in SI units.

The number that matters for identifying a branch is half a quantum, 0.50 C/m². Suppose that two calculations, one for the centrosymmetric and one for the polar state, give a difference known modulo $P_q$. The candidates are $0.26$, $0.26-1.00=-0.74$, $0.26+1.00=1.26$, and so on. The smallest in size is the right one. Choosing it is justified if one knows beforehand that the true change is smaller than half a quantum.

Reversal from one polar state to the opposite one changes $P$ by $2\times0.26=0.52$ C/m². The smallest candidate is now

$$0.52-1.0014=-0.48\ \mathrm{C/m^2},$$

which has the wrong sign. The excess over half a quantum is slight, and both the polarization and the cell edge are rounded, so the lesson is that a single comparison modulo $e/a^2$ has no margin here. If the calculation gives $P$ modulo $2e/a^2$, the smallest candidate is $0.52$, which is correct.

### The condition on one step

Let $P_j$ be the true polarization at point $j$, followed continuously along the path. The calculation returns

$$p_j=P_j+\eta_j+m_jP_q,\qquad |\eta_j|\le\varepsilon,$$

where $m_j$ is an unknown integer and $\eta_j$ is a numerical error. Nearest-branch tracking replaces each difference $p_{j+1}-p_j$ by its smallest representative, using

$$F(x)=x-P_q\,\mathrm{round}(x/P_q).$$

Leave aside the tie, when $x$ is exactly an odd multiple of $P_q/2$ and two representatives are equally small; the condition below excludes it. Otherwise, adding a whole quantum to $x$ raises the rounded number by one, so $F$ is unchanged and the integers $m_j$ drop out:

$$F(p_{j+1}-p_j)=F(P_{j+1}-P_j+\eta_{j+1}-\eta_j).$$

The argument on the right has size at most $|P_{j+1}-P_j|+2\varepsilon$. If

$$|P_{j+1}-P_j|+2\varepsilon<\frac{P_q}{2},$$

the rounded number is zero, and $F$ returns its argument unchanged. Summing over $N$ steps, all intermediate terms cancel:

$$\sum_{j=0}^{N-1}F(p_{j+1}-p_j)=P_N-P_0+\eta_N-\eta_0 .$$

The final error is at most $2\varepsilon$, however many steps are taken. More points do not accumulate error, so a finer path costs computing time but no accuracy.

### From polarization to path step

Let $\lambda$ run from 0 to 1 along the path, and let $L$ be the largest value of $|dP/d\lambda|$. Over a step $\delta\lambda$,

$$|P_{j+1}-P_j|\le\int\left|\frac{dP}{d\lambda}\right|d\lambda\le L\,\delta\lambda .$$

The tracking condition therefore holds if

$$\delta\lambda<\frac{P_q/2-2\varepsilon}{L},\qquad\text{or}\qquad N>\frac{L}{P_q/2-2\varepsilon}$$

for $N=1/\delta\lambda$ equal steps. This needs $2\varepsilon<P_q/2$; with larger errors no step length is guaranteed.

Write $L=s|\Delta P|$, where $\Delta P$ is the total change and $s\ge1$ is the ratio of the largest rate to the mean rate. For negligible $\varepsilon$, the bound on $N$ is $2s|\Delta P|/P_q=2s|\Delta P|a^2/e$. At fixed $s$ and $\Delta P$ it grows as the area of the cell face.

As round values take $\varepsilon=0.02$ C/m² and $s=2$. The allowed true step is $0.5007-0.04=0.46$ C/m². From the centrosymmetric to the polar state,

$$N>\frac{2\times0.26}{0.4607}=1.13,\qquad N=2,$$

and for full reversal

$$N>\frac{2\times0.52}{0.4607}=2.26,\qquad N=3 .$$

These small numbers rest on the assumed $s$, and the rule is sufficient, not necessary. The change from the centrosymmetric to the polar state, 0.26 C/m², is itself smaller than the allowed true step, so even a single step is safe, however unevenly the polarization moves in between, provided the computed change is of about this size and the values $p_j$ have the form assumed above. The full reversal, 0.52 C/m², is larger than the allowed step. If most of it happens in a burst, more than three steps may be needed.

### The step as a displacement

In practice the path is often a displacement of ions. The Born effective charge $Z^*$ of an ion is defined, at zero field and fixed cell, by

$$\frac{dP}{du}=\frac{eZ^*}{a^3},$$

where $u$ is its displacement along $z$ with the other ions held still. It includes the electronic charge that flows as the ion moves, so it can differ from the ionic charge. For negligible $\varepsilon$ the condition on a step $\delta u$ is

$$\frac{e|Z^*|}{a^3}|\delta u|<\frac{e}{2a^2}
\quad\Longrightarrow\quad
|\delta u|<\frac{a}{2|Z^*|},$$

after multiplying by $a^3/(e|Z^*|)$. If $Z^*$ varies along the path, using its largest size keeps the step safe, although longer steps may also work. If several ions move together, their contributions add, and the condition becomes $|\sum_i Z_i^*\delta u_i|<a/2$ for steps over which the $Z_i^*$ are nearly constant.

With a round value $Z^*=8$, the limit is $4\ \text{Å}/16=0.25$ Å. The displacement that would produce 0.26 C/m² is

$$u=\frac{Pa^3}{eZ^*}=\frac{P}{P_q}\,\frac{a}{Z^*}=0.26\times\frac{4\ \text{Å}}{8}=0.13\ \text{Å}.$$

It lies within the limit. Reversal needs twice this displacement, 0.26 Å, and lies just outside, in agreement with the comparison of polarizations above. A larger effective charge shortens the safe step in proportion.

### A path on which the mean rate misleads

A small quantum model shows what uneven motion does. Take a chain with site A at $0$ and site B at $a/2$ in each cell, and one electron per cell in one spin channel. The site energies are $+D$ on A and $-D$ on B. The hopping is $t+d$ from A to B within a cell and $t-d$ from B to the next A. Identical, uncoupled chains form a square array of spacing $a$, so that the volume per electron is $a^3$. The sites stay fixed, and

$$d=0.6\cos\theta\ \text{eV},\quad D=0.6\sin\theta\ \text{eV},\quad t=1.0\ \text{eV},\quad \theta=\tfrac{3\pi}{2}\lambda^2 .$$

This is a model of branch tracking, not of a perovskite.

**Berry phase.** Let $\kappa$ be the wave number and $\psi_\kappa=e^{i\kappa x}v_\kappa$ the occupied Bloch state, with $v_\kappa$ periodic in $x$ and normalized over one cell. Then $\langle\psi_{\kappa'}|\psi_\kappa\rangle=(2\pi/a)\,\delta(\kappa-\kappa')$, and the Wannier function $w=(a/2\pi)\int d\kappa\,\psi_\kappa$ has norm one. Since $xe^{i\kappa x}=-i\partial_\kappa e^{i\kappa x}$, integration by parts gives

$$xw=\frac{a}{2\pi}\int d\kappa\,e^{i\kappa x}\,i\partial_\kappa v_\kappa .$$

The boundary term vanishes because $\psi_\kappa$ is chosen periodic in $\kappa$. Taking the overlap with $w$, and writing $k=\kappa a$, one finds the electron centre

$$\bar x=\frac{a\phi}{2\pi},\qquad \phi=\int_0^{2\pi}dk\,i\langle v|\partial_kv\rangle .$$

The electron has charge $-e$, so its polarization is $P=-e\bar x/a^3=-P_q\phi/2\pi$. The phase is known modulo $2\pi$, and $P$ modulo $P_q$.

**Current.** The rate of change has no such ambiguity. Differentiating $\phi$ gives

$$\frac{d\phi}{d\lambda}=\int_0^{2\pi}dk\,i\big(\langle\partial_\lambda v|\partial_kv\rangle+\langle v|\partial_k\partial_\lambda v\rangle\big).$$

In the second term use $\langle v|\partial_k\partial_\lambda v\rangle=\partial_k\langle v|\partial_\lambda v\rangle-\langle\partial_kv|\partial_\lambda v\rangle$. The total derivative integrates to zero, because $v$ at $k+2\pi$ equals $e^{-2\pi ix/a}v$ at $k$, with a factor independent of $\lambda$. What remains is $i$ times a number minus its complex conjugate, so

$$\frac{d\phi}{d\lambda}=-2\,\mathrm{Im}\int_0^{2\pi}dk\,\langle\partial_\lambda v|\partial_kv\rangle .$$

Let $c$ be the empty state and $E_v,E_c$ the two energies. Differentiating $Hv=E_vv$ and projecting on $c$ gives $\langle c|\partial_\lambda v\rangle=\langle c|\partial_\lambda H|v\rangle/(E_v-E_c)$, and likewise for $k$. Now insert the complete set $v,c$ into the overlap. The part through $v$ is a product of two imaginary numbers, hence real, and drops out. Thus

$$\frac{d\phi}{d\lambda}=-2\,\mathrm{Im}\int_0^{2\pi}dk\,
\frac{\langle v|\partial_\lambda H|c\rangle\langle c|\partial_kH|v\rangle}{(E_v-E_c)^2}.$$

Every state appears once as a bra and once as a ket, so arbitrary phases cancel and no branch has to be chosen.

**Result.** Integrating this rate gives a true change of $-0.75$ C/m², or $-0.75P_q$. The electron centre has moved by three quarters of a cell, from the middle of an A–B bond to the A site of the next cell. The mean rate would suggest

$$N>\frac{0.7510}{0.5007}=1.5,\qquad N=2 .$$

The first half of the path changes $P$ by $-0.15$ C/m², but the second half changes it by $-0.60$ C/m², more than half a quantum. Folding turns the second step into $-0.60+1.00=+0.40$ C/m², and the tracked total is $-0.15+0.40=+0.25$ C/m², wrong by one quantum.

A single step also gives $+0.25$ C/m². The results for $N=1$ and $N=2$ agree with each other and are both wrong, so agreement after one refinement does not certify the branch.

The largest rate found on the path is $L=2.73$ C/m² per unit $\lambda$, which is 3.6 times the mean. The safe rule gives

$$N>\frac{2.7281}{0.5007}=5.4,\qquad N=6 .$$

In the numerical check every $N$ from 6 to 40 gives the right change. So do $N=3$ and $N=4$: the rule is sufficient, not necessary. With $\varepsilon=0.02$ C/m² the rule still gives 6, and in trials where each error is $+\varepsilon$ or $-\varepsilon$ with random sign, the largest final error was 0.04 C/m². This is the bound $2\varepsilon$, reached when the errors at the two ends have opposite signs.

### What the step rule needs

The bound $L$ must come from outside the folded data. If $P(\lambda)$ fits the data at $N+1$ equally spaced points, so does $P(\lambda)+NP_q\lambda$, because the added term is a whole number of quanta at every point. Effective charges multiplied by displacements, or the current formula, supply the missing information.

The path must also stay insulating. If the gap closes, the denominator $(E_v-E_c)^2$ reaches zero and the bound on the rate can be lost. The smallest gap in the chain example is 1.2 eV.

In a three-dimensional calculation, $\phi$ is averaged over $M$ lines of $k$ points parallel to $z$. Each line has its own freedom of $2\pi$, and a slip on one line shifts the average polarization by $P_q/M$ per spin channel. Folding by $P_q$ cannot remove such a shift. The slips must therefore be removed before averaging. One way is to join the phases of neighbouring lines continuously. Another is to follow the phase of each line separately along the path, with steps in which it changes by less than $\pi$, and then average the changes. The step rule for the average does not guarantee this: the phase of one line can change by more than $\pi$ while the average polarization changes by less than half a quantum, so the bound must then be met by each line.

Finally, the cell was held fixed. If its cross-section changes along the path, the quantum $e/a^2$ changes too, and folding differences with one constant $P_q$ is no longer justified.

## Computed results

```
cell edge a = 4.0 angstrom
quantum e/a^2 = 1.0014 C/m^2
half quantum = 0.5007 C/m^2
paired-electron quantum 2e/a^2 = 2.0027 C/m^2
rough BaTiO3 polarization (input) = 0.26 C/m^2
ratio to e/a^2 = 0.260
ratio to half quantum = 0.519
full reversal = 0.52 C/m^2
reversal folded modulo e/a^2 = -0.4814 C/m^2
reversal folded modulo 2e/a^2 = 0.5200 C/m^2
dipole jumps, charges +2 +4 -2: [-4, -2, 0] e/a^2
dipole jumps, charges +1 +5 -2: [-4, -1, 0, 1] e/a^2
common divisors of jumps = 2 and 1
chosen effective charge Z* = 8.0
displacement step limit = 0.2500 angstrom
displacement for rough P = 0.1298 angstrom
chosen error bound eps = 0.02 C/m^2
allowed true step with eps = 0.4607 C/m^2
chosen max/mean rate s = 2.0
bound on N, centre to polar = 1.129
safe steps, centre to polar = 2
bound on N, reversal = 2.258
safe steps, reversal = 3
chain mean hopping = 1.0 eV
chain hopping alternation amplitude = 0.6 eV
chain site-energy amplitude = 0.6 eV
chain smallest gap on path = 1.200 eV
chain true change from current = -0.7510 C/m^2
chain true change / quantum = -0.7500
chain change at lam = 0.5 = -0.1497 C/m^2
chain change from lam 0.5 to 1 = -0.6013 C/m^2
chain largest rate L = 2.7281 C/m^2 per unit lam
chain max/mean rate = 3.632
chain largest safe lam step, eps = 0: 0.1835
steps from mean rate = 2
steps from maximum rate = 6
steps from maximum rate with eps = 6
tracked chain change, N = 1: 0.2503 C/m^2
tracked chain change, N = 2: 0.2503 C/m^2
tracked chain change, N = 3: -0.7510 C/m^2
tracked chain change, N = 4: -0.7510 C/m^2
tracked chain change, N = 6: -0.7510 C/m^2
tracked chain change, N = 40: -0.7510 C/m^2
largest Berry-current difference = 2.9e-06 C/m^2
largest final error in noisy trials = 0.0400 C/m^2
```
